# How the coordinate metric changes steepest-descent switching paths in hafnia: test program

```python
"""
Result under test: steepest descent dx/dtau = -G^-1 grad V depends on the metric G,
but stationary points, their energies and the number of negative Hessian
eigenvalues there do not.

Model of one hafnia-like cell (4 Hf, 8 O), energies in eV, lengths in nm:
  V(u,v) = B (u^2/a^2 - 1)^2 + k/2 (v - alpha u)^2
u: shift of four polar O atoms relative to the rest of the cell
v: antiparallel shift of Hf atoms (two by +v, two by -v)
B: barrier, a: value of u at the minimum, k: stiffness, alpha: coupling slope
Metrics: equal atomic weights ("Cartesian") and atomic masses ("mass").
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh
from scipy.optimize import root

B, a, k, alpha = 0.40, 0.040, 3000.0, 0.50
mass_O, mass_Hf = 16.0, 178.5
charge, cell_volume = 2.5, 0.133      # |effective charge| per polar O (e), nm^3
saddle = np.zeros(2)
minimum = np.array([a, alpha * a])
rng = np.random.default_rng(4)


def energy(x):
    u, v = x
    return B * (u**2 / a**2 - 1)**2 + 0.5 * k * (v - alpha * u)**2


def gradient(x):
    u, v = x
    stretch = v - alpha * u
    return np.array([4 * B * u / a**2 * (u**2 / a**2 - 1) - alpha * k * stretch,
                     k * stretch])


def hessian(x):
    curvature = 4 * B / a**2 * (3 * x[0]**2 / a**2 - 1)
    return np.array([[curvature + k * alpha**2, -k * alpha], [-k * alpha, k]])


def numeric_gradient(f, x, h):
    steps = h * np.eye(len(x))
    return np.array([(f(x + d) - f(x - d)) / (2 * h) for d in steps])


def numeric_hessian(f, x, h):
    s = h * np.eye(len(x))
    return np.array([[(f(x + p + q) - f(x + p - q) - f(x - p + q)
                       + f(x - p - q)) / (4 * h**2) for q in s] for p in s])


def negative_count(matrix):
    return int(np.sum(np.linalg.eigvalsh(matrix) < 0))


# Derivatives checked against finite differences of the energy.
probe = np.array([0.02, 0.004])
assert np.allclose(numeric_gradient(energy, probe, 1e-6), gradient(probe), atol=1e-4)
assert np.allclose(numeric_hessian(energy, probe, 1e-5), hessian(probe), atol=0.1)

# Metrics from twelve atoms; the rigid translation is eliminated by minimum length.
# Atom order: four polar O, four other O, four Hf.
pattern_u = np.array([1.0] * 4 + [0.0] * 8)
pattern_v = np.array([0.0] * 8 + [1.0, 1.0, -1.0, -1.0])
patterns = np.column_stack([pattern_u, pattern_v, np.ones(12)])


def reduced_metric(weights):
    full = patterns.T @ (weights[:, None] * patterns)
    return full[:2, :2] - np.outer(full[:2, 2], full[2, :2]) / full[2, 2]


metric_cart = reduced_metric(np.ones(12))
metric_mass = reduced_metric(np.array([mass_O] * 8 + [mass_Hf] * 4))
moving, rest = 4 * mass_O, 4 * mass_O + 4 * mass_Hf
assert np.allclose(metric_mass, np.diag([moving * rest / (moving + rest), 4 * mass_Hf]))
assert np.allclose(metric_cart, np.diag([4 * 8 / 12, 4]))

# Definition of steepest descent: scan all directions of unit metric length.
angles = np.linspace(0, 2 * np.pi, 200001)
directions = np.array([np.cos(angles), np.sin(angles)])
for metric in (metric_cart, metric_mass):
    lengths = np.sqrt(np.einsum('in,ij,jn->n', directions, metric, directions))
    best = directions[:, np.argmin(gradient(probe) @ directions / lengths)]
    formula = -np.linalg.solve(metric, gradient(probe))
    assert np.linalg.norm(best - formula / np.linalg.norm(formula)) < 1e-4

# Stationary points searched afresh in several linear coordinates x = A y.
transforms = [np.eye(2), np.diag(np.diag(metric_mass)**-0.5),
              np.array([[1.0, 0.7], [-0.4, 1.5]])]
found_sets = []
for A in transforms:
    def energy_y(y, A=A):
        return energy(A @ y)
    size = np.linalg.norm(A, 2)
    found = set()
    for u0 in np.linspace(-1.4 * a, 1.4 * a, 7):
        for v0 in np.linspace(-0.03, 0.03, 5):
            trial = root(lambda y: numeric_gradient(energy_y, y, 1e-5 / size),
                         np.linalg.solve(A, [u0, v0]))
            x = A @ trial.x
            if np.linalg.norm(gradient(x)) < 1e-3:
                found.add(tuple(np.round(x, 5) + 0.0))
    points = np.array(sorted(found))
    assert len(points) == 3
    assert np.allclose(points, [-minimum, saddle, minimum], atol=2e-5)
    assert np.allclose([energy(x) for x in points], [0, B, 0], atol=1e-6)
    counts = [negative_count(numeric_hessian(energy_y, np.linalg.solve(A, x),
                                             1e-4 / size)) for x in points]
    assert counts == [0, 1, 0]
    found_sets.append((points, counts))

# Inertia under random invertible congruences, with a zero eigenvalue included.
for _ in range(200):
    signs = np.diag([-2.0, -0.5, 0.0, 1.0, 3.0])
    J = np.linalg.qr(rng.normal(size=(5, 5)))[0] @ np.diag(rng.uniform(0.5, 3, 5))
    J = J @ np.linalg.qr(rng.normal(size=(5, 5)))[0]
    values = np.linalg.eigvalsh(J.T @ signs @ J)
    assert (np.sum(values < -1e-9), np.sum(abs(values) < 1e-9)) == (2, 1)


# Curvilinear coordinates: index kept at stationary points, not always elsewhere.
def curved_index(base, bend):
    def f(q):
        return energy(base + np.array([q[0] + 0.5 * bend * q[0]**2, q[1]]))
    return negative_count(numeric_hessian(f, np.zeros(2), 1e-5))


bend = -40.0
slope_point = np.array([a / 2, alpha * a / 2])
for sign in (-1, 1):
    assert curved_index(saddle, sign * bend) == 1
    assert curved_index(minimum, sign * bend) == 0
slope_indices = curved_index(slope_point, 0.0), curved_index(slope_point, bend)
assert slope_indices == (1, 0)


def descent_path(metric):
    rates, vectors = eigh(hessian(saddle), metric)
    tangent = vectors[:, 0] * np.sign(vectors[0, 0])
    tangent /= np.linalg.norm(tangent)
    slow = eigh(hessian(minimum), metric, eigvals_only=True)[0]
    end = 12 / abs(rates[0]) + 16 / slow
    run = solve_ivp(lambda s, x: -np.linalg.solve(metric, gradient(x)), (0, end),
                    1e-3 * a * tangent, method='LSODA', rtol=1e-10, atol=1e-13,
                    t_eval=np.linspace(0, end, 6000))
    assert run.success and np.linalg.norm(run.y[:, -1] - minimum) < 1e-6
    return run.y, tangent, rates


def v_at(path, u):
    keep = path[0] < 0.9999 * a
    assert np.all(np.diff(path[0][keep]) > 0)
    return np.interp(u, path[0][keep], path[1][keep])


def line_integral(path):
    slopes = np.array([gradient(x) for x in path.T])
    return -np.sum(0.5 * (slopes[1:] + slopes[:-1]) * np.diff(path.T, axis=0))


path_cart, tangent_cart, rates_cart = descent_path(metric_cart)
path_mass, tangent_mass, rates_mass = descent_path(metric_mass)
drops = [line_integral(p) for p in (path_cart, path_mass)]
assert np.allclose(drops, B, atol=1e-4)
for path in (path_cart, path_mass):
    levels = energy(path)
    assert np.all(np.diff(levels[levels > 1e-6]) < 0)

# Mass-weighted path recomputed as plain descent in y = M^(1/2) x.
root_mass = np.sqrt(np.diag(metric_mass))


def energy_weighted(y):
    return energy(y / root_mass)


values_y, vectors_y = np.linalg.eigh(numeric_hessian(energy_weighted, np.zeros(2), 1e-3))
start_y = vectors_y[:, 0] * np.sign(vectors_y[0, 0])
start_y *= 1e-3 * a / np.linalg.norm(start_y / root_mass)
end_y = 25 / abs(values_y[0])
run_y = solve_ivp(lambda s, y: -numeric_gradient(energy_weighted, y, 1e-4),
                  (0, end_y), start_y, method='LSODA', rtol=1e-8, atol=1e-11,
                  t_eval=np.linspace(0, end_y, 6000))
path_y = run_y.y / root_mass[:, None]
sample_u = np.array([0.01, 0.02, 0.03])
assert np.allclose(v_at(path_y, sample_u), v_at(path_mass, sample_u), atol=1e-6)

# Size of the path change, compared at equal u.
u_grid = np.linspace(0.001, 0.0399, 2000)
v_cart, v_mass = v_at(path_cart, u_grid), v_at(path_mass, u_grid)
separation = abs(v_cart - v_mass)
widest = np.argmax(separation)
profile_gap = abs(energy(np.array([u_grid, v_cart])) - energy(np.array([u_grid, v_mass])))
assert separation[widest] > 1e-3

# Two different metrics that share a path: the common tangent is an eigenvector.
metric_line = np.linalg.inv(np.array([[1.0, alpha], [alpha, 1.0]]))
normal = np.array([-alpha, 1.0])
metric_line_2 = metric_line + 5 * np.outer(normal, normal)
line_errors = []
for metric in (metric_line, metric_line_2):
    line_path = descent_path(metric)[0]
    line_errors.append(np.max(abs(line_path[1] - alpha * line_path[0])))
assert max(line_errors) < 1e-8

# Any downhill direction is steepest in some positive definite metric.
for _ in range(200):
    g, t = rng.normal(size=(2, 4))
    t *= -np.sign(g @ t)
    inverse = np.outer(t, t) / (-(g @ t)) + 0.7 * (np.eye(4) - np.outer(g, g) / (g @ g))
    assert np.linalg.eigvalsh(inverse)[0] > 0
    assert np.allclose(-inverse @ g, t)


# Dimensionless counterexample: the minimum reached can depend on the metric.
def branch_energy(z):
    x, y = z
    return (4 * (x**2 - 1)**2 + y**4 + 0.5 * y**2 * (1 - 4 * x**2)
            + 0.3 * y * (x - 2 * x**3))


def branch_gradient(z):
    x, y = z
    return np.array([16 * x * (x**2 - 1) - 4 * x * y**2 + 0.3 * y * (1 - 6 * x**2),
                     4 * y**3 + y * (1 - 4 * x**2) + 0.3 * (x - 2 * x**3)])


test_point = np.array([0.6, -0.3])
assert np.allclose(numeric_gradient(branch_energy, test_point, 1e-5),
                   branch_gradient(test_point), atol=1e-7)
branch_hessian = numeric_hessian(branch_energy, np.zeros(2), 1e-4)
assert negative_count(branch_hessian) == 1
branch_weights, branch_ends = (0.01, 1.0), []
for weight in branch_weights:
    metric = np.diag([1.0, weight])
    t = eigh(branch_hessian, metric)[1][:, 0]
    t *= np.sign(t[0]) / np.linalg.norm(t)
    run = solve_ivp(lambda s, z: -np.linalg.solve(metric, branch_gradient(z)),
                    (0, 40), 1e-4 * t, method='LSODA', rtol=1e-9, atol=1e-12)
    final = run.y[:, -1]
    assert run.success and np.linalg.norm(branch_gradient(final)) < 1e-4
    assert negative_count(numeric_hessian(branch_energy, final, 1e-4)) == 0
    branch_ends.append(final)
assert branch_ends[0][1] < -0.1 and branch_ends[1][1] > 0.1

# Neglected effects, for the same parameters.
ev = const.e
to_omega2 = ev / 1e-18 / const.atomic_mass
omega_saddle = np.sqrt(abs(rates_mass) * to_omega2)
omega_min = np.sqrt(eigh(hessian(minimum), metric_mass, eigvals_only=True) * to_omega2)
wavenumber = 1 / (2 * np.pi * const.c * 100)
zero_point_shift = 0.5 * const.hbar * (omega_saddle[1] - omega_min.sum()) / ev
crossover = const.hbar * omega_saddle[0] / (2 * np.pi * const.k)
temperature = 300.0
thermal = const.k * temperature / ev
thermal_width = np.sqrt(thermal / k)
polarization = 4 * charge * ev * a * 1e-9 / (cell_volume * 1e-27) * 100
field = 1.0                                     # MV/cm
force = 4 * charge * field * 0.1                # eV/nm
roots = np.sort(np.roots([4 * B / a**4, 0, -4 * B / a**2, force]).real)
tilted = B * (roots**2 / a**2 - 1)**2 + force * roots
field_barrier = tilted[1] - tilted[2]
u_fine = np.linspace(0, a, 100001)
valley = energy(np.array([u_fine, alpha * u_fine]))
coherent_field = np.max(-np.gradient(valley, u_fine)) / (4 * charge) * 10
assert np.isclose(coherent_field, 8 * B / (3 * np.sqrt(3) * a) / (4 * charge) * 10,
                  rtol=1e-5)
breakdown, strain, modulus, grain = 4.0, 0.01, 200.0, 10.0
elastic = 0.5 * modulus * 1e9 * strain**2 * cell_volume * 1e-27 / ev
grain_barrier = B * grain**3 / cell_volume

print(f"Inputs: B = {B:.2f} eV, a = {a:.3f} nm, k = {k:.0f} eV/nm^2, alpha = {alpha:.2f}")
print(f"Input masses: O {mass_O:.1f} u, Hf {mass_Hf:.1f} u")
print(f"Input charge {charge:.1f} e per polar O, cell volume {cell_volume:.3f} nm^3")
print(f"Polarization at minimum: {polarization:.1f} uC/cm2")
print("Cartesian metric diagonal (u,v), no unit:", np.round(np.diag(metric_cart), 4))
print("Mass metric diagonal (u,v), in u:", np.round(np.diag(metric_mass), 2))
for x, count in zip(*found_sets[1]):
    print(f"Stationary point ({x[0]:.3f}, {x[1]:.3f}) nm: "
          f"E = {abs(energy(x)):.4f} eV, negative eigenvalues {count}")
print("Saddle eigenvalues, Cartesian metric (eV/nm^2):", np.round(rates_cart, 1))
print("Saddle eigenvalues, mass metric (eV/nm^2/u):", np.round(rates_mass, 3))
print(f"Initial slope dv/du, Cartesian: {tangent_cart[1] / tangent_cart[0]:.4f}")
print(f"Initial slope dv/du, mass: {tangent_mass[1] / tangent_mass[0]:.4f}")
for u in sample_u:
    vc, vm = v_at(path_cart, u), v_at(path_mass, u)
    print(f"u = {u:.3f} nm: v Cartesian {vc:.5f} nm, v mass {vm:.5f} nm")
    print(f"  V Cartesian {energy((u, vc)):.4f} eV, V mass {energy((u, vm)):.4f} eV")
print(f"Largest path separation in v: {separation[widest]:.5f} nm "
      f"at u = {u_grid[widest]:.4f} nm")
print(f"Largest energy difference at equal u: {profile_gap.max():.4f} eV")
print(f"Energy drop by line integral: Cartesian {drops[0]:.4f} eV, mass {drops[1]:.4f} eV")
print(f"Off-stationary test point: ({slope_point[0]:.3f}, {slope_point[1]:.3f}) nm, "
      f"bend {bend:.0f} 1/nm")
print(f"  negative eigenvalues: straight {slope_indices[0]}, curved {slope_indices[1]}")
for weight, final in zip(branch_weights, branch_ends):
    print(f"Counterexample, y weight {weight:.2f}: ends at "
          f"({final[0]:.3f}, {final[1]:.3f}), V = {branch_energy(final):.3f} (no units)")
print(f"Unstable mode: {omega_saddle[0] * wavenumber:.1f} i cm^-1")
print("Modes at minimum (cm^-1):", np.round(omega_min * wavenumber, 1))
print(f"Tunnelling crossover temperature: {crossover:.1f} K")
print(f"Zero-point shift of barrier: {zero_point_shift:.4f} eV")
print(f"Thermal energy at {temperature:.0f} K: {thermal:.4f} eV")
print(f"Thermal rms spread of v at fixed u: {thermal_width:.5f} nm")
print(f"Barrier in opposing field of {field:.1f} MV/cm: {field_barrier:.4f} eV")
print(f"Coherent switching field: {coherent_field:.1f} MV/cm")
print(f"Rough breakdown field, input: {breakdown:.0f} MV/cm")
print(f"Elastic energy per cell, uniaxial stress: {elastic:.4f} eV "
      f"(inputs: strain {100 * strain:.0f} %, {modulus:.0f} GPa)")
print(f"Coherent barrier of a {grain:.0f} nm cube: {grain_barrier:.0f} eV")
print("all tests passed")
```

Printed output:

```
Inputs: B = 0.40 eV, a = 0.040 nm, k = 3000 eV/nm^2, alpha = 0.50
Input masses: O 16.0 u, Hf 178.5 u
Input charge 2.5 e per polar O, cell volume 0.133 nm^3
Polarization at minimum: 48.2 uC/cm2
Cartesian metric diagonal (u,v), no unit: [2.6667 4.    ]
Mass metric diagonal (u,v), in u: [ 59.14 714.  ]
Stationary point (-0.040, -0.020) nm: E = 0.0000 eV, negative eigenvalues 0
Stationary point (0.000, 0.000) nm: E = 0.4000 eV, negative eigenvalues 1
Stationary point (0.040, 0.020) nm: E = 0.0000 eV, negative eigenvalues 0
Saddle eigenvalues, Cartesian metric (eV/nm^2): [-295.5  951.8]
Saddle eigenvalues, mass metric (eV/nm^2/u): [-8.442  8.416]
Initial slope dv/du, Cartesian: 0.3587
Initial slope dv/du, mass: 0.1662
u = 0.010 nm: v Cartesian 0.00363 nm, v mass 0.00172 nm
  V Cartesian 0.3544 eV, V mass 0.3677 eV
u = 0.020 nm: v Cartesian 0.00758 nm, v mass 0.00386 nm
  V Cartesian 0.2338 eV, V mass 0.2815 eV
u = 0.030 nm: v Cartesian 0.01240 nm, v mass 0.00796 nm
  V Cartesian 0.0867 eV, V mass 0.1509 eV
Largest path separation in v: 0.00456 nm at u = 0.0279 nm
Largest energy difference at equal u: 0.0678 eV
Energy drop by line integral: Cartesian 0.4000 eV, mass 0.4000 eV
Off-stationary test point: (0.020, 0.010) nm, bend -40 1/nm
  negative eigenvalues: straight 1, curved 0
Counterexample, y weight 0.01: ends at (1.048, -0.860), V = -0.346 (no units)
Counterexample, y weight 1.00: ends at (1.222, 1.182), V = -1.410 (no units)
Unstable mode: 151.5 i cm^-1
Modes at minimum (cm^-1): [ 90.  360.3]
Tunnelling crossover temperature: 34.7 K
Zero-point shift of barrier: -0.0185 eV
Thermal energy at 300 K: 0.0259 eV
Thermal rms spread of v at fixed u: 0.00294 nm
Barrier in opposing field of 1.0 MV/cm: 0.3608 eV
Coherent switching field: 15.4 MV/cm
Rough breakdown field, input: 4 MV/cm
Elastic energy per cell, uniaxial stress: 0.0083 eV (inputs: strain 1 %, 200 GPa)
Coherent barrier of a 10 nm cube: 3008 eV
all tests passed
```
